# Exact cell integration of electron-impact rate coefficients and threshold grid errors: test program

```python
"""
Result under test: for a cross section sigma linear between nodes and an energy
probability function f exponential between nodes, the rate coefficient
    k = sqrt(2 e/m) * integral of E*sigma(E)*f(E) dE,  integral sqrt(E) f dE = 1,
is a sum of closed-form cell terms on the merged nodes. With p the cell end of
larger f, q the other end, h the width and z = ln(f_p/f_q) >= 0, a cell gives
    h f_p [E_p s_p W0 + (E_p s_q + E_q s_p) W1 + E_q s_q W2],
    W0 = M0-2 M1+M2, W1 = M1-M2, W2 = M2, Mn = int_0^1 t^n exp(-z t) dt.
Also tested: leading threshold errors of this rule and of the trapezoidal rule.
E is in eV, T is the electron temperature in eV, theta is the fraction of a grid
cell lying below the threshold. The example is ionization of H2O by electrons.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma
from pyscf import gto, scf, lib
from pyscf import mp as perturbation

lib.num_threads(1)
SPEED = np.sqrt(2 * const.e / const.m_e) * 100.0      # cm/s per sqrt(eV)


def moments(z):
    """M0, M1, M2 for z >= 0: power series below 1, recurrence above."""
    z = np.atleast_1d(np.asarray(z, float))
    out = np.empty((3, z.size))
    small = z < 1.0
    zs, zl = z[small], z[~small]
    for n in range(3):
        term, total = np.ones_like(zs), np.zeros_like(zs)
        for k in range(22):
            total += term / (n + 1 + k)
            term = -term * zs / (k + 1)
        out[n, small] = total
    decay = np.exp(-zl)
    m0 = -np.expm1(-zl) / zl
    m1 = (m0 - decay) / zl
    out[0, ~small], out[1, ~small] = m0, m1
    out[2, ~small] = (2 * m1 - decay) / zl
    return out


def weights(z):
    m0, m1, m2 = moments(z)
    return m0 - 2 * m1 + m2, m1 - m2, m2


def exact_rule(E, s, lnf):
    """Integral of E*sigma*f for node values s and ln f on common nodes E."""
    rising = lnf[1:] > lnf[:-1]

    def ends(v):
        return np.where(rising, v[1:], v[:-1]), np.where(rising, v[:-1], v[1:])
    (Ep, Eq), (sp, sq), (lp, lq) = ends(E), ends(s), ends(lnf)
    w0, w1, w2 = weights(lp - lq)
    cell = Ep * sp * w0 + (Ep * sq + Eq * sp) * w1 + Eq * sq * w2
    return np.sum(np.diff(E) * np.exp(lp) * cell)


def trapezoid(E, s, lnf):
    g = E * s * np.exp(lnf)
    return np.sum(np.diff(E) * (g[1:] + g[:-1])) / 2


GX, GW = np.polynomial.legendre.leggauss(12)


def gauss(func, edges):
    """Composite Gauss-Legendre quadrature, 12 points per panel."""
    half = np.diff(edges)[:, None] / 2
    mid = (edges[1:] + edges[:-1])[:, None] / 2
    return np.sum(half * GW * func(mid + half * GX))


# ---- moments against their defining integral, in high precision
mp.mp.dps = 30
worst_moment = 0.0
for z in [0.0, 1e-12, 1e-6, 1e-3, 0.3, 0.999, 1.0, 1.001, 3.0, 20.0, 60.0]:
    got = moments(z)[:, 0]
    for n in range(3):
        ref = mp.quad(lambda t: t**n * mp.exp(-mp.mpf(z) * t), [0, 0.1, 0.3, 1])
        worst_moment = max(worst_moment, abs(float(mp.mpf(float(got[n])) / ref - 1)))
assert worst_moment < 2e-14
assert np.allclose(np.ravel(weights(0.0)), [1 / 3, 1 / 6, 1 / 3], rtol=1e-14)


def recurrence_m2(z):
    decay = np.exp(-z)
    return (2 * (-np.expm1(-z) / z - decay) / z - decay) / z


recurrence_error = {}
for z0 in (1e-2, 1e-4, 1e-6):
    band = np.linspace(z0, 2 * z0, 50)
    recurrence_error[z0] = np.max(np.abs(recurrence_m2(band) / moments(band)[2] - 1))
assert recurrence_error[1e-6] > 1e-6 and recurrence_error[1e-2] < 1e-9

# ---- whole rule on unrelated tables, with rising, flat and steep stretches of f
rng = np.random.default_rng(4)
E_sig = np.concatenate(([0.0], np.sort(rng.uniform(0.5, 29.5, 10)), [30.0]))
E_f = np.concatenate(([0.0], np.sort(rng.uniform(0.5, 29.5, 14)), [30.0]))
sig_tab = rng.uniform(0, 1, E_sig.size)
lnf_tab = rng.uniform(-3, 1, E_f.size)
lnf_tab[5] = lnf_tab[4]
lnf_tab[6] = lnf_tab[5] + 1e-9
lnf_tab[-1] = lnf_tab[-2] - 40
merged = np.union1d(E_sig, E_f)
rule = exact_rule(merged, np.interp(merged, E_sig, sig_tab),
                  np.interp(merged, E_f, lnf_tab))
brute = sum(quad(lambda x: x * np.interp(x, E_sig, sig_tab)
                 * np.exp(np.interp(x, E_f, lnf_tab)), a, b,
                 epsabs=1e-14, epsrel=1e-12, limit=200)[0]
            for a, b in zip(merged[:-1], merged[1:]))
table_error = abs(rule / brute - 1)
assert table_error < 1e-10
unmerged = exact_rule(E_sig, sig_tab, np.interp(E_sig, E_f, lnf_tab))
assert abs(unmerged / brute - 1) > 1e-3      # merging the nodes is necessary


def ln_maxwell(E, T):
    return np.log(2 / np.sqrt(np.pi)) - 1.5 * np.log(T) - E / T


# ---- prefactor: constant cross section gives sigma times the mean speed
one_cell = np.array([0.0, 180.0])
mean_speed = 100 * np.sqrt(8 * const.e * 3.0 / (np.pi * const.m_e))
assert abs(SPEED * exact_rule(one_cell, np.ones(2), ln_maxwell(one_cell, 3.0))
           / mean_speed - 1) < 1e-12


# ---- linear threshold law with a Maxwellian
def threshold_errors(E0, T, h, theta):
    """Relative errors: trapezoid, exact rule, exact rule with threshold node."""
    E = E0 - theta * h + h * np.arange(int(50 * T / h) + 3)

    def sigma(x):
        return np.maximum(x - E0, 0.0)
    true = E0 * T**2 + 2 * T**3
    full = np.union1d(E, [E0])
    return np.array([trapezoid(E, sigma(E), -(E - E0) / T),
                     exact_rule(E, sigma(E), -(E - E0) / T),
                     exact_rule(full, sigma(full), -(full - E0) / T)]) / true - 1


law_true = quad(lambda x: (12 + x) * x * np.exp(-x / 3), 0, 150, epsrel=1e-11)[0]
assert abs(law_true / (12 * 9 + 2 * 27) - 1) < 1e-9
E0, T_model = 12.0, 3.0
coefficients = {}
for theta in (0.0, 0.25, 0.5, 0.8):
    h = 0.01 * T_model
    err = threshold_errors(E0, T_model, h, theta)
    scaled = err * (1 + 2 * T_model / E0) / (h / T_model)**2
    toe = theta * (1 - theta) / 2
    assert abs(scaled[0] - (toe - 1 / 12)) < 2e-3
    assert abs(scaled[1] - toe) < 2e-3
    assert abs(err[2]) < 1e-11
    coefficients[theta] = scaled
coarse = {}
for x, theta in ((1.0, 0.875), (8.0, 0.0)):          # T = 1 eV, h = 8 eV
    coarse[x] = 1 + threshold_errors(E0, 1.0, 8.0, theta)[0]
    assert abs(coarse[x] / (8 * x * np.exp(-x) * (E0 + x) / (E0 + 2)) - 1) < 0.01

# ---- one threshold cell: 12 to 16 eV, sigma from 0 to 1, f = 1 at 12 eV
z_cell = 4.0 / T_model
w_cell = np.ravel(weights(z_cell))
E_cell, s_cell = np.array([12.0, 16.0]), np.array([0.0, 1.0])
l_cell = np.array([0.0, -z_cell])
cell_exact = exact_rule(E_cell, s_cell, l_cell)
cell_trap = trapezoid(E_cell, s_cell, l_cell)
cell_quad = quad(lambda x: x * (x - 12) / 4 * np.exp(-(x - 12) / T_model), 12, 16)[0]
assert abs(cell_exact / cell_quad - 1) < 1e-11

# ---- H2O orbitals and first vertical ionization energy
angle = np.deg2rad(104.5 / 2)
bond = 0.96
atoms = [["O", (0, 0, 0)],
         ["H", (0, bond * np.sin(angle), bond * np.cos(angle))],
         ["H", (0, -bond * np.sin(angle), bond * np.cos(angle))]]
mol = gto.M(atom=atoms, basis="cc-pvtz", verbose=0)
neutral = scf.RHF(mol).run(conv_tol=1e-10)
HARTREE = const.value("Hartree energy in eV")
occ = neutral.mo_coeff[:, :5]
binding = -neutral.mo_energy[:5] * HARTREE
kinetic = np.einsum("ai,ab,bi->i", occ, mol.intor("int1e_kin"), occ) * HARTREE
cation = scf.UHF(gto.M(atom=atoms, basis="cc-pvtz", charge=1, spin=1, verbose=0))
cation.conv_tol = 1e-10
cation.kernel(dm0=np.array([occ @ occ.T, occ[:, :4] @ occ[:, :4].T]))
assert neutral.converged and cation.converged
pt_neutral = perturbation.MP2(neutral, frozen=1).run()
pt_cation = perturbation.MP2(cation, frozen=1).run()
ip_mp2 = (pt_cation.e_tot - pt_neutral.e_tot) * HARTREE

A0_CM = const.value("Bohr radius") * 100
RYD = HARTREE / 2


def beb_smooth(E, B, U):
    """Binary-encounter-Bethe cross section, two electrons, in 1e-16 cm2."""
    t, u = E / B, U / B
    scale = 4 * np.pi * A0_CM**2 * 2 * (RYD / B)**2 / 1e-16
    lt = np.log(t)
    return scale / (t + u + 1) * (lt / 2 * (1 - 1 / t**2) + 1 - 1 / t - lt / (t + 1))


def beb_total(E, B_list):
    return sum(beb_smooth(np.maximum(E, B), B, U) for B, U in zip(B_list, kinetic))


# total cross section against the integral over ejected-electron energy
B1, U1 = binding[4], kinetic[4]
t_test = 5.0


def ejected(w):
    a, b = 1 / (w + 1), 1 / (t_test - w)
    return -(a + b) / (t_test + 1) + a**2 + b**2 + np.log(t_test) * (a**3 + b**3)


scale = 4 * np.pi * A0_CM**2 * 2 * (RYD / B1)**2 / 1e-16
by_energy = scale / (t_test + U1 / B1 + 1) * quad(ejected, 0, (t_test - 1) / 2)[0]
assert abs(by_energy / beb_smooth(t_test * B1, B1, U1) - 1) < 1e-9

# ---- remaining interpolation error for curved sigma and curved ln f
Te = 3.0
E_dru = 1.5 * Te * gamma(0.75) / gamma(1.25)         # f ~ exp(-(E/E_dru)^2)
h_fine = 0.1
nodes = B1 + h_fine * np.arange(601)


def dru(E):
    return np.exp(-(E / E_dru)**2)


def sigma_second(E, d=0.02):
    return (beb_smooth(E + d, B1, U1) - 2 * beb_smooth(E, B1, U1)
            + beb_smooth(E - d, B1, U1)) / d**2


true = gauss(lambda E: E * beb_smooth(E, B1, U1) * dru(E), nodes)
residual = exact_rule(nodes, beb_smooth(nodes, B1, U1), -(nodes / E_dru)**2) / true - 1
part_sigma = h_fine**2 / 12 * gauss(lambda E: E * sigma_second(E) * dru(E), nodes) / true
part_f = -h_fine**2 / (6 * E_dru**2)
assert abs(residual - part_sigma - part_f) < 0.03 * (abs(part_sigma) + abs(part_f))
grid0 = h_fine * np.arange(601)
norm_true = E_dru**1.5 * gamma(0.75) / 2
norm_table = gauss(lambda v: 2 * v**2 * np.exp(np.interp(v**2, grid0, -(grid0 / E_dru)**2)),
                   np.sqrt(grid0))
norm_shift = norm_table / norm_true - 1
assert abs(norm_shift / part_f - 1) < 0.03

# ---- H2O rate coefficient and coarse-grid errors
E_TOP = 130.0


def rate(B_list, f):
    """Reference rate coefficient in cm3/s by fine Gauss quadrature."""
    onsets = B_list[B_list < E_TOP]
    edges = np.union1d(np.linspace(onsets.min(), E_TOP, 600), onsets)
    return SPEED * 1e-16 * gauss(lambda E: E * beb_total(E, B_list) * f(E), edges)


k_ref = rate(binding, lambda E: np.exp(ln_maxwell(E, Te)))
onsets = binding[binding < E_TOP]
table = {}
for h in (1.0, 2.0, 4.0, 8.0):
    rows = []
    for shift in (np.arange(20) + 0.5) / 20:
        plain = np.arange(shift * h, E_TOP + h, h)
        row = []
        for E in (plain, np.union1d(plain, onsets)):
            data = (E, beb_total(E, binding), ln_maxwell(E, Te))
            row += [trapezoid(*data), exact_rule(*data)]
        rows.append(SPEED * 1e-16 * np.array(row) / k_ref - 1)
    table[h] = 100 * np.max(np.abs(rows), axis=0)
    assert table[h][3] < table[h][0] and table[h][3] < table[h][1]

# ---- size of neglected effects
k_dru = rate(binding, lambda E: dru(E) / norm_true)
T_tail = 2.0


def depleted(E):
    return np.exp(-np.minimum(E, B1) / Te - np.maximum(E - B1, 0) / T_tail)


v_edges = np.union1d(np.linspace(0, np.sqrt(E_TOP), 400), [np.sqrt(B1)])
norm_dep = gauss(lambda v: 2 * v**2 * depleted(v**2), v_edges)
k_dep = rate(binding, lambda E: depleted(E) / norm_dep)
binding_mp2 = binding.copy()
binding_mp2[4] = ip_mp2
k_mp2 = rate(binding_mp2, lambda E: np.exp(ln_maxwell(E, Te)))
k_hot = rate(binding, lambda E: np.exp(ln_maxwell(E, 1.1 * Te)))
k_up = rate(binding, lambda E: np.exp(ln_maxwell(E, 1.001 * Te)))
k_down = rate(binding, lambda E: np.exp(ln_maxwell(E, 0.999 * Te)))
sensitivity = np.log(k_up / k_down) / np.log(1.001 / 0.999)
T_gas, p_mtorr = 400.0, 10.0
mass_ratio = const.m_e / (mol.atom_mass_list().sum() * const.atomic_mass)
gas_motion = sensitivity * mass_ratio * const.k * T_gas / (const.e * Te)
n_gas = p_mtorr * 1e-3 * const.torr / (const.k * T_gas) * 1e-6

print(f"largest relative error of M0,M1,M2 at the tested z: {worst_moment:.1e}")
for z0, e in recurrence_error.items():
    print(f"recurrence M2, z from {z0:.0e} to {2*z0:.0e}: rel. error {e:.1e}")
print(f"mixed random tables, rule vs quadrature: rel. error {table_error:.1e}")
print(f"same tables without merging: rel. error {unmerged/brute-1:.3f}")
print(f"cell 12-16 eV, T = {T_model:.1f} eV: z = {z_cell:.5f}")
print(f"cell weights W0, W1, W2: {w_cell[0]:.5f} {w_cell[1]:.5f} {w_cell[2]:.5f}")
print(f"cell integral, exact: {cell_exact:.4f} eV^2 (sigma_b = f_a = 1)")
print(f"cell integral, trapezoid: {cell_trap:.4f} eV^2")
print(f"cell trapezoid/exact: {cell_trap/cell_exact:.4f}")
print("Linear threshold 12 eV, T = 3 eV, h = 0.03 eV: scaled errors")
for theta, c in coefficients.items():
    print(f"  theta {theta:.2f}: trapezoid {c[0]:+.4f}, exact, no node {c[1]:+.4f}")
print(f"T = 1 eV, h = 8 eV, first node 1 eV up: trapezoid/true {coarse[1.0]:.3f}")
print(f"T = 1 eV, h = 8 eV, first node 8 eV up: trapezoid/true {coarse[8.0]:.4f}")
print(f"H2O geometry: O-H {bond:.2f} angstrom, angle 104.5 degrees")
print("H2O RHF/cc-pVTZ orbitals: binding, kinetic energy (eV)")
for B, U in zip(binding[::-1], kinetic[::-1]):
    print(f"  {B:8.3f} {U:8.3f}")
print(f"H2O cross section at 30 eV: {beb_total(30.0, binding):.4f} x 1e-16 cm2")
print(f"H2O cross section at 100 eV: {beb_total(100.0, binding):.4f} x 1e-16 cm2")
print(f"Druyvesteyn energy scale: {E_dru:.4f} eV, test step {h_fine:.1f} eV")
print(f"residual rel. error: {residual:.3e}")
print(f"  predicted from sigma'': {part_sigma:.3e}, from (ln f)'': {part_f:.3e}")
print(f"  shift of normalisation integral: {norm_shift:.3e}")
print(f"k at Te = {Te:.1f} eV: {k_ref:.4e} cm3/s = {k_ref*1e-6:.4e} m3/s")
print("Worst error (%) over 20 grid offsets; + means onset nodes added")
print("  h (eV)   trapezoid   exact   trapezoid+   exact+")
for h, r in table.items():
    print(f"  {h:4.1f}  {r[0]:9.3f} {r[1]:9.3f} {r[2]:9.3f} {r[3]:9.3f}")
print(f"gas density at {p_mtorr:.0f} mTorr, {T_gas:.0f} K: {n_gas:.3e} cm^-3")
print(f"ionization frequency per electron: {n_gas*k_ref:.3e} 1/s")
print(f"k ratio, Druyvesteyn of equal mean energy: {k_dru/k_ref:.4f}")
print(f"k ratio, tail at {T_tail:.1f} eV above first onset: {k_dep/k_ref:.4f}")
print(f"first vertical ionization energy, MP2 difference: {ip_mp2:.3f} eV")
print(f"k ratio, first threshold from MP2: {k_mp2/k_ref:.4f}")
print(f"k ratio, Te raised by 10%: {k_hot/k_ref:.4f}")
print(f"d ln k / d ln Te: {sensitivity:.3f}")
print(f"relative change of k from gas motion: {gas_motion:.2e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
largest relative error of M0,M1,M2 at the tested z: 3.9e-16
recurrence M2, z from 1e-02 to 2e-02: rel. error 6.1e-12
recurrence M2, z from 1e-04 to 2e-04: rel. error 7.2e-08
recurrence M2, z from 1e-06 to 2e-06: rel. error 6.8e-04
mixed random tables, rule vs quadrature: rel. error 1.0e-15
same tables without merging: rel. error -0.069
cell 12-16 eV, T = 3.0 eV: z = 1.33333
cell weights W0, W1, W2: 0.24634 0.08943 0.12710
cell integral, exact: 12.4269 eV^2 (sigma_b = f_a = 1)
cell integral, trapezoid: 8.4351 eV^2
cell trapezoid/exact: 0.6788
Linear threshold 12 eV, T = 3 eV, h = 0.03 eV: scaled errors
  theta 0.00: trapezoid -0.0833, exact, no node -0.0000
  theta 0.25: trapezoid +0.0103, exact, no node +0.0936
  theta 0.50: trapezoid +0.0417, exact, no node +0.1250
  theta 0.80: trapezoid -0.0032, exact, no node +0.0801
T = 1 eV, h = 8 eV, first node 1 eV up: trapezoid/true 2.746
T = 1 eV, h = 8 eV, first node 8 eV up: trapezoid/true 0.0307
H2O geometry: O-H 0.96 angstrom, angle 104.5 degrees
H2O RHF/cc-pVTZ orbitals: binding, kinetic energy (eV)
    13.721   61.487
    15.707   58.763
    19.272   48.322
    36.579   71.005
   559.336  794.386
H2O cross section at 30 eV: 1.1533 x 1e-16 cm2
H2O cross section at 100 eV: 2.2515 x 1e-16 cm2
Druyvesteyn energy scale: 6.0838 eV, test step 0.1 eV
residual rel. error: -1.321e-05
  predicted from sigma'': 3.184e-05, from (ln f)'': -4.503e-05
  shift of normalisation integral: -4.503e-05
k at Te = 3.0 eV: 1.4493e-10 cm3/s = 1.4493e-16 m3/s
Worst error (%) over 20 grid offsets; + means onset nodes added
  h (eV)   trapezoid   exact   trapezoid+   exact+
   1.0      0.536     0.925     0.592     0.017
   2.0      2.058     3.891     2.202     0.065
   4.0      4.673    12.643     5.079     0.361
   8.0     22.107    69.395     2.757     1.417
gas density at 10 mTorr, 400 K: 2.414e+14 cm^-3
ionization frequency per electron: 3.499e+04 1/s
k ratio, Druyvesteyn of equal mean energy: 0.0299
k ratio, tail at 2.0 eV above first onset: 0.3655
first vertical ionization energy, MP2 difference: 12.661 eV
k ratio, first threshold from MP2: 1.3993
k ratio, Te raised by 10%: 1.6676
d ln k / d ln Te: 5.579
relative change of k from gas motion: 1.95e-06
ALL CHECKS PASSED
```
